Nyquist dephasing in two dimensions with a self-consistent infrared cutoff

**1. The question**

In a disordered conducting channel at about 1 K, an electron wave can travel round a closed loop of impurities in both directions. The two partial waves collect the same phase from the static impurities and interfere constructively, apart from the effect of spin-orbit coupling. A potential that changes in time spoils this, because the two waves pass a given point at different times. The conduction electrons supply such a potential themselves: their thermal motion produces the fluctuating fields known as Johnson or Nyquist noise. The question is how long the interference survives.

The algebra uses atomic units, with k_B = 1 as well. The sheet conductance is σ, the diffusion constant D, the density of states ν, and σ = νD. Since e²/h is 1/(2π) in these units, the conductance in units of e²/h is

g = 2πσ. (1)

The metal is good, g ≫ 1, and the motion is diffusive, Tτ ≪ 1, where τ is the momentum relaxation time. In the derivation g is held fixed as T varies.

**2. The fluctuating field**

A resistor of conductance G has current noise of spectral density 2TG, counting positive and negative frequencies. For a sheet this requires a random current density j with ⟨jᵢjₖ⟩ = 2Tσδᵢₖ at each q and ω. Indeed, a strip of length L and width w carries I = (1/L)∫jₓd²r, so its noise is 2TσLw/L² = 2T(σw/L), as required.

If screening is strong, charge does not accumulate and the total current has no divergence: q·(σE + j) = 0. A slowly varying field is the gradient of a potential, so E is parallel to q and

Eᵢ = −qᵢ(q·j)/(σq²).

Averaging, with ⟨|q·j|²⟩ = 2Tσq², gives

⟨EᵢEₖ⟩ = (2T/σ) qᵢqₖ/q². (2)

The potential energy V obeys |E|² = q²|V|², hence

⟨|V|²⟩ = 2T/(σq²). (3)

The same result follows from the screened interaction

U = 1/[1/v_q + νDq²/(Dq² − iω)], v_q = 2π/(ε_r q), (4)

where v_q is the bare Coulomb interaction and ε_r the relative permittivity.

For strong screening 1/v_q is dropped, so U = (Dq² − iω)/(νDq²) and −Im U = ω/(σq²). The fluctuation-dissipation theorem multiplies this by coth(ω/2T), which is 2T/ω at low frequency, and (3) returns.

**3. The thermal cutoff**

Equation (3) is white in time. An electron cannot, however, give up much more energy than T, because the states below it are filled. Let n be the Bose function, f the Fermi function and x = ω/2T. The decay of an electron and of a hole at energy ε, through the state at ε − ω, has the weight

(n + 1)[1 − f(ε − ω)] + n f(ε − ω) = n + 1 − f(ε − ω) = ½coth x + ½tanh[(ε − ω)/2T].

The state at ε + ω similarly gives n + f(ε + ω) = ½coth x − ½tanh[(ε + ω)/2T]. The sum replaces coth x in the noise. It must be averaged over ε with the weight −f′(ε). By symmetry the two tanh terms contribute equally, so the average is coth x − A, where, with p = tanh(ε/2T) and c = tanh x,

A = ½∫₋₁¹ dp (p + c)/(1 + cp)
 = ½∫₋₁¹ dp [1/c − (1/c − c)/(1 + cp)]
 = 1/c − x(1 − c²)/c²
 = coth x − x/sinh²x.

The third line uses ln[(1 + c)/(1 − c)] = 2x. What remains is x/sinh²x. Multiplied by −Im U = 2Tx/(σq²), it gives

⟨|V|²⟩ = (2T/σq²)(x/sinh x)². (5)

I use this averaged spectrum for all terms of the phase calculation below. That is an approximation: it represents the blocked quantum environment by one classical Gaussian field.

In time, white noise is thus replaced by a pulse K(u) of finite width,

K(u) = (T/π)∫dx (x/sinh x)² e^(2iTux).

For u > 0 the contour is closed in the upper half-plane. The double pole at x = iπm has residue (2x + 2iTux²)e^(2iTux). With z = πTu, the sum of 2πi times the residues gives

K(u) = 4πT Σₘ (zm² − m)e^(−2zm), m = 1, 2, …

From Σ m e^(−2zm) = 1/(4 sinh²z), and −½ times its derivative for the sum with m²,

K(u) = πT w(πTu), w(z) = (z coth z − 1)/sinh²z. (6)

K is even in u and decays as exp(−2πT|u|), up to a factor linear in |u|. Its moments are needed later. Differentiation confirms that zw = −½ d(z²/sinh²z)/dz. For p > 1, integration by parts then gives

M(p) = 2∫₀^∞ zᵖ w dz = (p − 1)∫₀^∞ zᵖ/sinh²z dz
 = 2^(1−p)(p − 1)Γ(p + 1)ζ(p). (7)

The last step expands 1/sinh²z = 4Σ m e^(−2mz) and integrates term by term. Both sides are analytic for p > −1, apart from a removable point at p = 1, so (7) holds there too. With ζ(0) = −½, M(0) = 1, so K has unit area. With (p − 1)ζ(p) → 1, M(1) = 1. Finally ζ′(0)/ζ(0) = ln 2π and Γ′(1) = −γ, where γ = 0.577 is Euler's constant, so

M′(0) = −ln 2 − 1 − γ + ln 2π = ln π − 1 − γ.

Writing ⟨…⟩_K for an average with weight K and returning to u = z/(πT),

⟨|u|⟩_K = 1/(πT), ⟨ln T|u|⟩_K = −1 − γ. (8)

**4. Phase difference of two reversed paths**

Let r(s) be a closed path of duration t. One wave is at r(s) at time s, the other at r(t − s). Their phase difference is

Δφ = −∫₀ᵗ ds [V(r(s), s) − V(r(t − s), s)]. (9)

For Gaussian noise the interference is multiplied by ⟨e^(iΔφ)⟩ = e^(−F), with F = ½⟨Δφ²⟩. Squaring (9) gives two self terms and two cross terms. The self terms are equal, as the substitution s → t − s shows, because K is even. The factor ½ therefore leaves one of each:

F = (2T/σ)∫₀ᵗdt₁∫₀ᵗdt₂ K(t₁ − t₂)∫d²q/(2π)² q⁻² × [e^(iq·(r(t₁) − r(t₂))) − e^(iq·(r(t₁) − r(t − t₂)))]. (10)

Now average over closed diffusive paths. Let R be the displacement between two points separated by time s. One part of the path must cover R in time s, and the rest must cover −R in time t − s. The weight of R is therefore proportional to

exp[−R²/(4Ds)] exp[−R²/(4D(t − s))].

This is a Gaussian with variance 2Ds(1 − s/t) per component, so

⟨e^(iq·R)⟩ = exp[−Dq²h(s)], h(s) = s(1 − s/t). (11)

The self term has s = |t₁ − t₂|, and the cross term has s = |t₁ + t₂ − t|. Call the corresponding values of Dh(s) a and b. The angular integral over q gives 2π, and

(1/2π)∫₀^∞ dq/q [e^(−aq²) − e^(−bq²)] = (1/2π)∫ₐᵇ dλ∫₀^∞ q e^(−λq²) dq
 = (1/2π)∫ₐᵇ dλ/(2λ) = ln(b/a)/(4π). (12)

Each exponential alone would give an integral that diverges logarithmically at small q. A potential uniform over the loop shifts both phases equally, and the subtraction removes it. The prefactor becomes 2T/(4πσ) = T/g.

**5. The time integrals**

Use u = t₁ − t₂ and v = t₁ + t₂ − t. Then dt₁dt₂ = ½du dv, and the region is |u| + |v| < t. The integrand is even in both variables, so four equal quadrants give

F = (2T/g)∫₀ᵗdu K(u)∫₀^(t−u)dv [ln h(v) − ln h(u)]. (13)

Put c = t − u. The inner integral has three parts:

∫₀ᶜ ln v dv = c ln c − c,

∫₀ᶜ ln(1 − v/t) dv = ∫ᵤᵗ ln(y/t) dy = −c − u ln(u/t),

c ln h(u) = c ln u + c ln(c/t).

Adding the first two and subtracting the third, the terms in ln c cancel:

−2c − u ln(u/t) − c ln(u/t) = t ln(t/u) − 2(t − u).

Therefore

F = (2T/g)∫₀ᵗdu K(u)[t ln(t/u) − 2(t − u)]. (14)

For Tt ≫ 1 the upper limit may be moved to infinity, with an error of order exp(−2πTt) times powers of Tt. Inserting (8),

F = (T/g)[t ln t − t⟨ln|u|⟩_K − 2t + 2⟨|u|⟩_K]
 = (1/g)[Tt(ln Tt + γ − 1) + 2/π]. (15)

The opposite limit, τ ≪ t ≪ 1/T, shows what the noise cannot do. There w ≈ 1/3 − 2z²/15. The constant part gives zero in (14), since ∫₀ᵗ t ln(t/u)du = t² and 2∫₀ᵗ(t − u)du = t². A static potential does not dephase reversed paths. The next part contains

∫₀ᵗ u²[t ln(t/u) − 2(t − u)]du = t⁴/9 − t⁴/6 = −t⁴/18,

and hence F ≈ (2π³/135)(Tt)⁴/g. Dephasing starts slowly and reaches the form (15) once the field has had time to change.

**6. Where the infrared cutoff comes from**

For Tt ≫ 1 the cross term varies slowly over the width of K, so t₁ = t₂ may be set there. Its separation divided by t is then uniform between 0 and 1. Relative to white noise acting on one path, a wave vector q has the weight

P = 1 − ∫₀¹dv exp[−Dq²t v(1 − v)]. (16)

At small q this is Dq²t/6; at large q it tends to 1. To replace the smooth fall by a sharp cutoff with the same integral, use, for large Λ,

∫₀^Λ dq/q (1 − e^(−bq²)) = ln(Λ√b) + γ/2.

Setting the average of this equal to ln(Λ/q_ir), with ⟨ln b⟩ = ln Dt + ∫₀¹[ln v + ln(1 − v)]dv = ln Dt − 2, gives

q_ir = e^(1−γ/2)/√(Dt) = 2.04/√(Dt). (17)

The self term supplies the upper cutoff in the same way: ln q_uv = −½⟨ln a⟩ − γ/2. Here a ≈ D|u|, so ⟨ln a⟩ = ln(D/T) − 1 − γ and

q_uv = √(eT/D) = 1.65√(T/D). (18)

In this e is the base of natural logarithms. The exponent is then F ≈ (2Tt/g)ln(q_uv/q_ir), which reproduces (15) apart from the constant 2/π.

The cutoff (17) depends on the duration of the loop. The loops that matter last up to the dephasing time τφ, which is itself the unknown. Setting t = τφ closes the problem.

**7. The self-consistent rate**

Define τφ by F(τφ) = 1, and write y = Tτφ and G = g − 2/π. Equation (15) becomes

y(ln y + γ − 1) = G. (19)

Let Y = ln y + γ − 1, so that y = e^Y e^(1−γ). Then Y e^Y = G e^(γ−1). The solution is Y = W(G e^(γ−1)), where the Lambert function W is the inverse of Y e^Y. Since 1/τφ = T/y and y = G/Y,

1/τφ = (T/G) W(G e^(γ−1)). (20)

Temperature does not appear in (19) except through y. At fixed g the rate is therefore proportional to T: heating strengthens the noise, but the ratio of the two cutoffs stays the same. In ordinary units T becomes k_BT/ħ.

For large argument W(X) ≈ ln X − ln ln X, so the leading form is

1/τφ ≈ (T/g) ln g, g → ∞. (21)

The compact expression (T/g)ln(g/2) has the same leading logarithm. The approach is slow. Solving F = 1 with the integral (13) evaluated numerically gives g/(Tτφ) = 1.54, 3.08 and 4.90 for g = 10, 100 and 1000, against ln g = 2.30, 4.61 and 6.91. Even at g = 10³⁰ formula (20) gives only 0.93 of the leading form.

The number inside the logarithm is partly a convention. F grows as t ln t, so e^(−F) is not a simple exponential, and a rate assigned to it depends on the definition. The simplest estimate takes sharp cutoffs 1/√(Dτφ) and √(T/D) and gives y ln y = g: the same logarithm with another constant.

Linearity belongs to two dimensions. In a wire much narrower than the dephasing length, let σ₁ be the sheet conductance multiplied by the width. The wave-vector integral is ∫dq/q² and is dominated by its lower limit. Then 1/τφ ~ (T/σ₁)√(Dτφ), or 1/τφ ~ (T√D/σ₁)^(2/3). The infrared cutoff now changes the power of T.

**8. An InGaAs channel at 1 K**

The digits below are kept so that the arithmetic can be followed; they do not express the accuracy of the model. Take an InGaAs quantum well with rough parameters: density n = 1 × 10¹² cm⁻², mobility μ = 5000 cm²/Vs, mass m = 0.041 electron masses and relative permittivity 13.9. The sheet resistance is 1/(neμ) = 1248 Ω, and dividing h/e² by it gives g = 20.68. One parabolic band with two spins has ν = m/(πħ²), so the Fermi energy is E_F = n/ν = 0.0584 eV. The diffusion constant is μE_F/e = 5000 × 0.0584 = 292 cm²/s.

With G = 20.68 − 0.64 = 20.04, equation (19) gives y = 10.43. At 1 K, k_BT = 8.617 × 10⁻⁵ eV, so

ħ/τφ = 8.617 × 10⁻⁵/10.43 = 8.26 × 10⁻⁶ eV,

which is a rate of 1.26 × 10¹⁰ s⁻¹, or τφ = 79.7 ps. The dephasing length √(Dτφ) is 1525 nm (15 250 Å); the channel must be wider than this for the two-dimensional result to apply. At fixed g, τφ is 159.3 ps at 0.5 K and 39.8 ps at 2 K.

The cutoff lengths are 1/q_ir = 749 nm and 1/q_uv = 286 nm. They differ by a factor of 2.6, so the logarithm is not large and its constant matters. The sharp-cutoff estimate gives 70.9 ps and the ln(g/2) form 67.6 ps, respectively 11% and 15% below 79.7 ps.

**9. What the model leaves out**

The basic conditions hold here: k_BTτ/ħ = 0.015 and k_BT/E_F = 0.0015. The other omissions can be sized for the same channel.

*Screening.* The screening length is 9.0 nm. Keeping 1/v_q in (4) at ω = k_BT/ħ lowers the noise by 6% at q_uv, by 4% at q = √(T/D) and by 2% at q_ir. Carried through (10), this lowers F at τφ by 5 to 6% and lengthens τφ by 3 to 4%, the smaller figures holding when wave vectors above the inverse mean free path are left out of the correction.

*Energetic collisions.* Collisions that exchange energies of order k_BT have, in a clean metal, the scale (k_BT)²/E_F × ln(E_F/k_BT) = 8.3 × 10⁻⁷ eV, or 10% of the Nyquist rate. Their prefactor, of order one, is not determined here. The logarithm counts momentum transfers from k_BT divided by the Fermi velocity up to the Fermi momentum. In the disordered channel, transfers below ħ divided by the mean free path belong to the diffusive motion already treated, so the logarithm that remains is smaller. Their share grows with temperature, so the total rate eventually rises faster than T.

*Conductance.* Interference changes g itself by a fraction of order ln(τφ/τ)/(πg). With τ = μm/e = 0.117 ps this is 0.10 without spin-orbit coupling, which reduces it here. The Coulomb interaction changes g by a further fraction of order ln[ħ/(k_BTτ)]/(πg) = 0.06. Both corrections depend weakly on temperature, so strict linearity is lost.

*Spread between loops.* Equation (15) averages F, whereas interference averages e^(−F). For one loop the cross term depends on the time average of ln|r(s) − r(t − s)|². Sampling 4000 random closed loops, with the short-time self term kept at its mean, gives F a standard deviation of 0.30 at τφ. To second order the effective exponent is smaller by half the variance, about 0.045 out of 1.

*Spin.* Exchange also produces fluctuating spin fields. With an interaction parameter F₀, the screened spin interaction is (F₀/ν)(Dq² − iω)/[(1 + F₀)Dq² − iω]. Comparing its imaginary part with that of U, weighted by the diffusive response Dq²/(D²q⁴ + ω²) and the classical factor 2T/ω, gives for each spin component the relative strength F₀²/[(1 + F₀)(2 + F₀)]. A screened-exchange estimate, averaged over the Fermi circle, is F₀ = −0.16, and three components add 5%. For a rough Rashba parameter of 0.005 eV nm, the spin relaxation rate, half the squared spin splitting times τ/ħ, is 67 times the Nyquist rate in the same units. It also exceeds k_BT/ħ, so the spin fields should be weaker than this estimate. Such strong spin-orbit coupling also reverses the sign of the contribution from loops much longer than the spin relaxation time. Shorter loops keep the original sign. With a spin relaxation time τₛ = 1.2 ps, the short loops contribute about ln(τₛ/τ) = 2.3 and the long ones about −½ ln(τφ/τₛ) = −2.1. These logarithms nearly cancel, so the constants beside them decide the sign. For Rashba coupling the spin rotation is tied to the displacement, which lowers the smallest triplet decay rate to 7/(16τₛ) at a finite wave vector. With this included, the diffusive sum cut off at Dq² = 1/τ gives a total of about 2.5 with the original sign (1.6 to 3.3 when that cutoff is halved or doubled), against 6.5 without spin-orbit coupling.

*Real wells.* The chosen mobility is low for a clean buried well and suits a more disordered or near-surface channel. In a cleaner well g and τ are larger, the diffusive condition is harder to meet, and energetic collisions take a larger share. The band is also not parabolic: with a rough gap of 0.75 eV, the mass at the Fermi energy rises by about 2E_F/E_gap = 15%, where E_F = 0.0544 eV is the Fermi energy after it has been lowered by the heavier mass at fixed density. At fixed g this leaves τφ unchanged but lowers D, and so shortens the dephasing length by about 7%. These figures omit the confinement energy of the well; if 0.041 is the bulk band-edge mass, a hard-wall estimate raises the mass by 20% for a 20 nm well and 34% for a 10 nm well, and shortens the length by 9% and 14%. Phonons have not been sized; as a further source of phase loss they would shorten τφ. For this channel the model therefore supports a dephasing time of roughly 80 ps at 1 K, with separate corrections of up to about ten per cent among those sized, and a larger dependence on how τφ is defined. For example, a simple exponential decay that gives the same total as e^(−F), when loops are summed with weight dt/t, has a decay time of about 103 ps.
